\section{The charge-transfer band as a voltage gauge}

In a donor--acceptor solar cell, an electron on the acceptor and a hole on the neighbouring donor form a charge-transfer (CT) state. This tutorial derives the open-circuit voltage \(V_{oc}\) from the weak absorption band of that state. The derivation has four steps: the shape of the band, the light the cell emits under bias, the current that accompanies this light, and the balance of currents at open circuit.

Throughout, \(q>0\) is the elementary charge, \(k\) the Boltzmann constant, \(h\) the Planck constant, \(c\) the speed of light in vacuum and \(T\) the absolute temperature. Photon energy is \(E\), and \(\ln\) is the natural logarithm. Current densities are counted positive when they flow in the forward direction of the diode, and the short-circuit photocurrent density \(J_{sc}\) is quoted as a magnitude.

\section{Premises}

\begin{enumerate}
\item The ground state and the CT state have parabolic energies along one classical coordinate, with equal curvature. The minima differ by \(E_{CT}\), and the reorganisation energy is \(\lambda\), with \(0<\lambda<E_{CT}\).
\item The CT band absorbs weakly, so its external quantum efficiency \(\mathrm{EQE}(E)\) is proportional to its absorption strength. That strength scales as \(E|M|^2\), and the transition dipole \(M\), which arises from donor--acceptor mixing, scales as \(1/E\). Optical and collection factors do not depend on \(E\) within the band or on the angle of incidence.
\item The luminescence of the cell comes from the CT band and leaves through the illuminated face.
\item The cell obeys the optoelectronic reciprocity theorem of Rau. Its conditions are carrier equations that are linear in the excess carrier density, emission and absorption linked by detailed balance, and a junction voltage \(V\) that sets the excess density through the factor \(e^{qV/kT}-1\).
\item The current under illumination is the dark current minus a photocurrent \(J_{sc}\) that does not depend on voltage. The electroluminescence quantum efficiency \(\mathrm{EQE}_{EL}\), defined as photons emitted per electron injected, does not depend on voltage either.
\item The emission band lies at \(E\gg kT\), its centre satisfies \(E_{CT}-\lambda\gg\sqrt{4\lambda kT}\), and \(J_{sc}\) is much larger than the dark saturation current density \(J_0\).
\end{enumerate}

\section{Step 1: the shape of the absorption band}

Let \(x\) be the coordinate of premise 1, scaled so that the ground state has its minimum at \(x=0\) and the CT state at \(x=1\). The two energies are
\begin{equation}
U_g=\lambda x^2,\qquad U_{CT}=E_{CT}+\lambda(x-1)^2 .
\end{equation}
Absorption takes place at fixed \(x\), so the photon energy equals the vertical gap:
\begin{equation}
E=U_{CT}-U_g=E_{CT}+\lambda-2\lambda x .
\label{gap}
\end{equation}
Before absorption the coordinate is in thermal equilibrium in the ground state. Its probability density is proportional to \(\exp(-\lambda x^2/kT)\), which is a Gaussian with mean zero and variance \(kT/(2\lambda)\). Because (\ref{gap}) is linear in \(x\), the gap is also Gaussian. Its mean is \(E_{CT}+\lambda\) and its variance is
\begin{equation}
(2\lambda)^2\,\frac{kT}{2\lambda}=2\lambda kT .
\end{equation}
The normalised density of gaps is therefore
\begin{equation}
g(E)=\frac{1}{\sqrt{4\pi\lambda kT}}\exp\left[-\frac{(E_{CT}+\lambda-E)^2}{4\lambda kT}\right].
\end{equation}
By premise 2 the absorption strength carries the further factor \(E\cdot(1/E)^2=1/E\). All remaining constants are collected in one parameter \(f\), which gives
\begin{equation}
\mathrm{EQE}(E)=\frac{f}{E\sqrt{4\pi\lambda kT}}\exp\left[-\frac{(E_{CT}+\lambda-E)^2}{4\lambda kT}\right].
\label{eqe}
\end{equation}
Since EQE is a pure number and \(g\) has the dimension of inverse energy, \(f\) has the dimension of energy squared. It measures the strength of the CT absorption, including the number of donor--acceptor contacts.

\section{Step 2: the light emitted under bias}

The reciprocity theorem gives the emitted photon flux per area and per energy interval:
\begin{equation}
\phi_{em}(E)=\mathrm{EQE}(E)\,\phi_{BB}(E)\left(e^{qV/kT}-1\right).
\label{rau}
\end{equation}
Here \(\phi_{BB}\) is the black-body photon flux through a surface into a hemisphere. To find it, count photon states. With momentum \(E/c\) and two polarisations, there are \(2E^2/(h^3c^3)\) states per volume, energy and solid angle. Multiplication by the speed \(c\) and by the Planck occupation gives the flux per solid angle along a ray. The projection onto the surface contributes
\begin{equation}
\int_0^{\pi/2}2\pi\cos\theta\sin\theta\,d\theta=\pi .
\end{equation}
Hence
\begin{equation}
\phi_{BB}(E)=\frac{2\pi E^2}{h^3c^2}\,\frac{1}{e^{E/kT}-1}\simeq\frac{2\pi E^2}{h^3c^2}\,e^{-E/kT},
\label{bb}
\end{equation}
where the last form uses \(E\gg kT\) from premise 6. The prefactor can be checked: integrating \(E\phi_{BB}\) with the full Planck occupation over all energies reproduces the Stefan--Boltzmann law.

The product of (\ref{eqe}) and (\ref{bb}) contains two exponentials. Their exponents combine by completing the square. Multiply the sum of the two exponents by \(-4\lambda kT\) and expand:
\begin{equation}
(E-E_{CT}-\lambda)^2+4\lambda E=E^2-2(E_{CT}-\lambda)E+(E_{CT}+\lambda)^2 .
\end{equation}
Since \((E_{CT}+\lambda)^2=(E_{CT}-\lambda)^2+4\lambda E_{CT}\), this equals
\begin{equation}
\left[E-(E_{CT}-\lambda)\right]^2+4\lambda E_{CT}.
\label{square}
\end{equation}
Division by \(-4\lambda kT\) restores the exponent, and the product becomes
\begin{equation}
\mathrm{EQE}\,\phi_{BB}=\frac{2\pi f}{h^3c^2}\,e^{-E_{CT}/kT}\,
\frac{E}{\sqrt{4\pi\lambda kT}}
\exp\left[-\frac{(E-E_{CT}+\lambda)^2}{4\lambda kT}\right].
\label{product}
\end{equation}

Equation (\ref{product}) shows how to read \(E_{CT}\) from spectra. The reduced absorption \(E\cdot\mathrm{EQE}\) is a Gaussian centred at \(E_{CT}+\lambda\). The reduced emission \(\phi_{em}/E\) is a Gaussian of the same width centred at \(E_{CT}-\lambda\). When both are scaled to equal peak height, they cross at the midpoint, which is \(E_{CT}\).

\section{Step 3: the emission integral}

The total flux requires the integral of (\ref{product}) over all positive energies. Define the emission centre \(\mu\), the scaled energy \(w\) and the scaled centre \(z\):
\begin{equation}
\mu=E_{CT}-\lambda,\qquad w=\frac{E-\mu}{\sqrt{4\lambda kT}},\qquad z=\frac{\mu}{\sqrt{4\lambda kT}} .
\end{equation}
Then \(E=\sqrt{4\lambda kT}\,(z+w)\), the lower limit \(E=0\) becomes \(w=-z\), and
\begin{equation}
\int_0^\infty\frac{E\,e^{-(E-\mu)^2/4\lambda kT}}{\sqrt{4\pi\lambda kT}}\,dE
=\sqrt{\frac{4\lambda kT}{\pi}}\int_{-z}^{\infty}(z+w)\,e^{-w^2}dw .
\end{equation}
The term with \(z\) integrates to \(z\sqrt{\pi}\,[1-\frac{1}{2}\mathrm{erfc}(z)]\), and the term with \(w\) integrates to \(\frac{1}{2}e^{-z^2}\). With \(\sqrt{4\lambda kT}\,z=\mu\) the result is
\begin{equation}
\mu\,(1+\delta),\qquad
\delta=\frac{e^{-z^2}}{2\sqrt{\pi}\,z}-\frac{1}{2}\,\mathrm{erfc}(z).
\label{delta}
\end{equation}
The correction \(\delta\) is positive, because the integral leaves out the range \(E<0\), whose contribution to the mean of the full Gaussian is negative. Since \(\mathrm{erfc}(z)>0\), it is also smaller than \(e^{-z^2}/(2\sqrt{\pi}z)\). It therefore vanishes for \(z\gg1\), which is the second condition of premise 6. Dropping \(\delta\) leaves
\begin{equation}
\int_0^\infty\mathrm{EQE}(E)\,\phi_{BB}(E)\,dE=\frac{2\pi f\,(E_{CT}-\lambda)}{h^3c^2}\,e^{-E_{CT}/kT}.
\label{integral}
\end{equation}

The Boltzmann factor contains \(E_{CT}\) alone, because the lower emission energy is compensated by the thermal cost of reaching the distorted geometry. The reorganisation energy survives in the linear factor \(E_{CT}-\lambda\), which is the mean of the Gaussian in (\ref{product}).

\section{Step 4: from emitted light to voltage}

By the definition of \(\mathrm{EQE}_{EL}\), the injected current density is \(q\) times the emitted photon flux divided by \(\mathrm{EQE}_{EL}\). Integrating (\ref{rau}) then gives the dark current
\begin{equation}
J_{dark}(V)=J_0\left(e^{qV/kT}-1\right),\qquad
J_0=\frac{q}{\mathrm{EQE}_{EL}}\int_0^\infty\mathrm{EQE}\,\phi_{BB}\,dE .
\end{equation}
With (\ref{integral}) the saturation current density is
\begin{equation}
J_0=\frac{2\pi q f\,(E_{CT}-\lambda)}{h^3c^2\,\mathrm{EQE}_{EL}}\,e^{-E_{CT}/kT}.
\label{jzero}
\end{equation}
At open circuit the net current is zero, so premise 5 requires \(J_{dark}(V_{oc})=J_{sc}\). Solving for the voltage gives
\begin{equation}
qV_{oc}=kT\ln\left(1+\frac{J_{sc}}{J_0}\right)\simeq kT\ln\frac{J_{sc}}{J_0},
\end{equation}
where the last form uses \(J_{sc}\gg J_0\). Inserting (\ref{jzero}) and separating the logarithm yields the result:
\begin{equation}
qV_{oc}=E_{CT}+kT\ln\left[\frac{J_{sc}\,h^3c^2}{2\pi q f\,(E_{CT}-\lambda)}\right]+kT\ln\mathrm{EQE}_{EL}.
\label{result}
\end{equation}

The last term is zero when every injected electron yields an emitted photon and negative otherwise. It is the non-radiative loss. The middle term compares the photocurrent with the current scale
\begin{equation}
J_{00}=\frac{2\pi q f\,(E_{CT}-\lambda)}{h^3c^2}.
\end{equation}
For \(J_{sc}<J_{00}\) it is negative and represents the radiative loss. A larger \(f\) increases this loss at fixed \(J_{sc}\), since stronger CT absorption implies stronger thermal emission.

\section{The intercept at zero temperature}

Suppose first that \(E_{CT}\), \(\lambda\), \(f\), \(J_{sc}\) and \(\mathrm{EQE}_{EL}\) do not change with temperature. Equation (\ref{result}) is then a straight line in \(T\) with slope
\begin{equation}
\frac{dV_{oc}}{dT}=\frac{k}{q}\ln\left[\frac{J_{sc}\,\mathrm{EQE}_{EL}}{J_{00}}\right],
\end{equation}
and its extrapolation to \(T=0\) gives \(V_{oc}=E_{CT}/q\). This is the intercept of a line drawn through temperatures at which the premises hold, including the classical treatment of the coordinate.

Now let the argument of the logarithm, \(R=J_{sc}\,\mathrm{EQE}_{EL}/J_{00}\), depend on temperature while \(E_{CT}\) stays fixed. The tangent at temperature \(T\) then has the intercept
\begin{equation}
qV_{oc}-T\,\frac{d(qV_{oc})}{dT}=E_{CT}-kT^2\,\frac{d\ln R}{dT}.
\end{equation}
If, for instance, \(R\) is proportional to \(e^{-E_a/kT}\) with an activation energy \(E_a\), the derivative of \(\ln R\) is \(E_a/(kT^2)\), and the intercept is \(E_{CT}-E_a\). A reading of \(E_{CT}\) from the intercept thus requires that \(R\) be free of thermal activation.

\section{Numerical illustration}

Consider a model blend of the P3HT:PCBM kind, with P3HT as donor and PCBM as acceptor. Its parameters are assumed: \(E_{CT}=1.14\) eV, \(\lambda=0.25\) eV, \(f=0.001\) eV\(^2\), \(J_{sc}=10\) mA/cm\(^2\) and \(\mathrm{EQE}_{EL}=0.0001\,\%\). All five are taken as independent of temperature, and the cell is at 300 K.

At \(E=E_{CT}+\lambda\), equation (\ref{eqe}) gives a quantum efficiency of 0.252\,\%, in keeping with the premise of weak absorption. The scaled emission centre is \(z=5.54\), and the bound on \(\delta\) shows that dropping it shifts \(V_{oc}\) by less than one microvolt.

The current scale is \(J_{00}=14.1\) A/cm\(^2\). The thermal energy is \(kT=25.9\) meV, so the terms of (\ref{result}) are
\begin{equation}
kT\ln\frac{J_{sc}}{J_{00}}=-0.187\ \mathrm{eV},\qquad
kT\ln\mathrm{EQE}_{EL}=-0.357\ \mathrm{eV}.
\end{equation}
Adding them to \(E_{CT}\) gives
\begin{equation}
V_{oc}=0.595\ \mathrm{V}.
\end{equation}
In this model the non-radiative loss exceeds the radiative loss. Each tenfold increase of \(\mathrm{EQE}_{EL}\) at fixed \(J_{sc}\) would add \((kT/q)\ln 10=59.5\) mV.

As a check, the emission integral was evaluated numerically with the full Planck occupation, and the term 1 in \(\ln(1+J_{sc}/J_0)\) was kept. This gives 0.595 V at 300 K and 0.686 V at 250 K. The slope from (\ref{result}) is −1.82 mV/K, and the straight line through the two numerical voltages meets \(T=0\) at 1.14 V, which is \(E_{CT}/q\) of the model blend.